**Dipole position, threshold shift and tunnelling in an SiO2/HfO2 stack**

A neutral dipole layer with potential step Δ shifts the threshold by Δ at each tested position in HfO2, while moving it by L changes the barrier area by qΔL in magnitude. The program solves Poisson's equation with explicit charge sheets and asserts the threshold shift, the local barrier change and the effect of a 1% charge imbalance. It solves the effective-mass Schrödinger equation by transfer through thin cells and asserts that the transmission ratio agrees with the WKB exponent within a stated tolerance. For Δ = −0.3 V and L = 2.5 nm, the threshold shift stays at −0.300 V while the transmission is 4.9 times larger with the layer on the gate side. Reversing the dipole reverses the order, with a factor of 6.5. The same sheets placed in SiO2 shift the threshold by −1.54 V, so neutrality alone does not preserve the shift. The program also asserts the law for lateral ripple in a uniform film, and the output shows that a channel-side layer passes on about three times as much of a 10 nm ripple as a gate-side layer.

## Program and output

```python
"""
Result under test: a neutral dipole layer (sheets -sigma on its channel side,
+sigma on its gate side, separation d) shifts the threshold of a gate stack by
Delta = sigma*d/eps at any position within one dielectric, while moving it by L
changes the electron barrier between the positions by q*Delta, so that
  |change of ln T| ~ sqrt(2m) q |Delta| L / (hbar sqrt(mean barrier)).
x runs from channel (0) to gate. T: transmission, E: electron energy above the
silicon band edge at the surface, U: barrier energy on the same scale (eV).
D0: displacement at the channel = magnitude of channel charge per area.
Material parameters are rough typical values for Si/SiO2/HfO2/metal.
"""
import numpy as np
from scipy.constants import e, hbar, m_e, epsilon_0, k as k_B

nm = 1e-9
h = 0.01 * nm                       # mesh step
n_il, n_hk, n_dip = 80, 300, 40     # cells in SiO2, HfO2, dipole layer
n = n_il + n_hk
thickness, width = n * h, n_dip * h
is_il = np.arange(n) < n_il
eps_il, eps_hk = 3.9 * epsilon_0, 20.0 * epsilon_0
eps = np.where(is_il, eps_il, eps_hk)
offset = np.where(is_il, 3.1, 1.5)  # conduction-band offsets to Si, eV
m_il, m_hk, m_si = 0.5, 0.17, 0.92  # effective masses / m_e
E0 = 0.15                           # electron energy, eV
gate_kinetic = 7.0                  # kinetic energy in the metal, eV
D0 = e * 1e17                       # 1e13 charges per cm2
Delta = -0.3                        # dipole step, V
sigma = Delta * eps_hk / width
CHANNEL, MIDDLE, GATE = 80, 205, 330   # first node of the dipole layer
L = (GATE - CHANNEL) * h


def dipole(start, s, imbalance=0.0):
    sheets = np.zeros(n + 1)
    sheets[start] -= s
    sheets[start + n_dip] += s * (1 + imbalance)
    return sheets


def poisson(permittivity, sheets, v_gate, k=0.0):
    """Potential with grounded channel plane, and displacement there."""
    left, right = permittivity[:-1], permittivity[1:]
    matrix = np.diag((left + right) * (1 / h + k**2 * h / 2))
    matrix -= np.diag(right[:-1] / h, 1) + np.diag(right[:-1] / h, -1)
    rhs = sheets[1:-1].copy()
    rhs[-1] += permittivity[-1] * v_gate / h
    phi = np.concatenate(([0.0], np.linalg.solve(matrix, rhs), [v_gate]))
    return phi, permittivity[0] * phi[1] / h


def at_fixed_charge(sheets):
    """Find the gate potential that restores the channel charge D0."""
    d_a = poisson(eps, sheets, 0.0)[1]
    d_b = poisson(eps, sheets, 1.0)[1]
    v = (D0 - d_a) / (d_b - d_a)
    return v, poisson(eps, sheets, v)[0]


def barrier(phi):
    return offset - 0.5 * (phi[:-1] + phi[1:])


def transmission(U, masses, E, step=h, m_in=m_si, out_kin=gate_kinetic):
    """Transfer through thin cells; psi and psi'/m are continuous."""
    v_out = np.sqrt(2 * m_e * out_kin * e) / hbar
    v_in = np.sqrt(2 * m_in * m_e * E * e) / hbar / m_in
    kappa = np.sqrt(2 * masses * m_e * (U - E) * e + 0j) / hbar
    psi, flux = 1.0 + 0j, 1j * v_out
    for q, m in zip(kappa[::-1], masses[::-1]):
        c, s = np.cosh(q * step), np.sinh(q * step)
        psi, flux = psi * c - flux * m / q * s, flux * c - psi * q / m * s
    incoming = 0.5 * (psi + flux / (1j * v_in))
    return v_out / v_in / abs(incoming)**2


def wkb_exponent(U, masses, E, step=h):
    return 2 * step * np.sum(np.sqrt(2 * masses * m_e * (U - E) * e)) / hbar


# Solver check on a rectangular barrier with its closed-form transmission
U_r, E_r = 1.0, 0.3
q_r = np.sqrt(2 * m_e * (U_r - E_r) * e) / hbar
T_closed = 1 / (1 + U_r**2 * np.sinh(q_r * 100 * h)**2
                / (4 * E_r * (U_r - E_r)))
T_cells = transmission(np.full(100, U_r), np.ones(100), E_r,
                       m_in=1.0, out_kin=E_r)
assert abs(T_cells / T_closed - 1) < 1e-8

# Threshold shift: same at every position in HfO2
v_none, phi_none = at_fixed_charge(np.zeros(n + 1))
positions = {"channel side": CHANNEL, "middle": MIDDLE, "gate side": GATE}
shift, U = {}, {}
for name, start in positions.items():
    v, phi = at_fixed_charge(dipole(start, sigma))
    shift[name], U[name] = v - v_none, barrier(phi)
    assert abs(shift[name] - Delta) < 1e-7
U_c, U_g = U["channel side"], U["gate side"]

# Same sheets inside SiO2: the shift scales with the inverse permittivity
shift_il = at_fixed_charge(dipole(20, sigma))[0] - v_none
assert abs(shift_il - sigma * width / eps_il) < 1e-7

# Incomplete neutrality makes the threshold depend on position
imb = 0.01
imb_change = (at_fixed_charge(dipole(CHANNEL, sigma, imb))[0]
              - at_fixed_charge(dipole(GATE, sigma, imb))[0])
assert abs(imb_change + imb * sigma * L / eps_hk) < 1e-7

# Barrier: unchanged outside the span, shifted by -q*Delta between positions
dU = U_c - U_g
assert np.max(np.abs(dU[:CHANNEL])) < 1e-7
assert np.max(np.abs(dU[GATE + n_dip:])) < 1e-7
assert np.max(np.abs(dU[CHANNEL + n_dip:GATE] + Delta)) < 1e-7
area = np.sum(dU) * h
assert abs(area + Delta * L) < 1e-7 * nm

# Tunnelling: Schroedinger solution against the WKB exponent
mass = np.where(is_il, m_il, m_hk)
T = {name: transmission(U[name], mass, E0) for name in positions}
assert T["channel side"] < T["middle"] < T["gate side"]
log_ratio = np.log(T["gate side"] / T["channel side"])
wkb_c, wkb_g = (wkb_exponent(u, mass, E0) for u in (U_c, U_g))
log_wkb = wkb_c - wkb_g
min_barrier = min(U_c.min(), U_g.min()) - E0
assert min_barrier > 0
# order-one prefactors from sharp edges are outside the exponent
assert abs(log_ratio - log_wkb) < 0.3
mean_U = np.mean(0.5 * (U_c + U_g)[n_il:]) - E0
log_first = (np.sqrt(2 * m_hk * m_e * e) * abs(Delta) * L
             / (hbar * np.sqrt(mean_U)))
assert abs(log_first / log_wkb - 1) < 0.05

# Stretching every length at fixed energies must approach the WKB ratio
stretch = 4
log_long = np.log(transmission(U_g, mass, E0, stretch * h)
                  / transmission(U_c, mass, E0, stretch * h))
assert abs(log_long / (stretch * log_wkb) - 1) < 0.05

# Reversed dipole: the preferred position reverses
R_c = barrier(at_fixed_charge(dipole(CHANNEL, -sigma))[1])
R_g = barrier(at_fixed_charge(dipole(GATE, -sigma))[1])
assert min(R_c.min(), R_g.min()) > E0
ratio_rev = transmission(R_g, mass, E0) / transmission(R_c, mass, E0)
assert ratio_rev < 1
log_rev_wkb = wkb_exponent(R_c, mass, E0) - wkb_exponent(R_g, mass, E0)
assert abs(np.log(ratio_rev) - log_rev_wkb) < 0.3


def ratio(E=E0, m_film=m_hk, lowering=0.0):
    ms = np.where(is_il, m_il, m_film)
    return (transmission(U_g - lowering, ms, E)
            / transmission(U_c - lowering, ms, E))


# Image lowering at mid-film between two metal planes, from the image series
eps_fast = 4.5 * epsilon_0          # rough electronic permittivity
orders = np.arange(1, 200001)
series = np.sum((-1.0)**orders / orders)
image = -e * series / (4 * np.pi * eps_fast * thickness)
assert abs(image / (e * np.log(2) / (4 * np.pi * eps_fast * thickness))
           - 1) < 1e-4
variants = {"E = 0.05 eV": ratio(E=0.05), "E = 0.25 eV": ratio(E=0.25),
            "HfO2 mass 0.10": ratio(m_film=0.10),
            "HfO2 mass 0.25": ratio(m_film=0.25),
            "image lowering": ratio(lowering=image)}
assert min(variants.values()) > 2
kT = k_B * 300 / e
dE = 0.001
thermal = {name: kT * np.log(transmission(U[name], mass, E0 + dE)
                           / transmission(U[name], mass, E0 - dE)) / (2 * dE)
           for name in ("channel side", "gate side")}
assert max(thermal.values()) < 1    # cold emission dominates the thermal tail


# Lateral ripple: channel response relative to the uniform dipole
def ripple(permittivity, start, k):
    sheets = dipole(start, sigma)
    return (poisson(permittivity, sheets, 0.0, k)[1]
            / poisson(permittivity, sheets, 0.0)[1])


wavelength = 10 * nm
k_lat = 2 * np.pi / wavelength
uniform = {}
for name, start in positions.items():
    z1, z2 = start * h, (start + n_dip) * h
    law = (thickness / width * (np.sinh(k_lat * (thickness - z1))
           - np.sinh(k_lat * (thickness - z2))) / np.sinh(k_lat * thickness))
    uniform[name] = law
    assert abs(ripple(np.full(n, eps_hk), start, k_lat) / law - 1) < 1e-3
    assert abs(ripple(eps, start, 1e-3 * k_lat) - 1) < 1e-3

MVcm = 1e8
print(f"SiO2, HfO2, dipole thickness: {n_il*h/nm:.1f}, {n_hk*h/nm:.1f}, "
      f"{width/nm:.1f} nm")
print(f"relative permittivity SiO2, HfO2: {eps_il/epsilon_0:.1f}, "
      f"{eps_hk/epsilon_0:.1f}")
print(f"band offsets SiO2, HfO2: {offset[0]:.1f}, {offset[-1]:.1f} eV")
print(f"masses SiO2, HfO2, Si: {m_il}, {m_hk}, {m_si} m_e")
print(f"electron energy, metal kinetic energy: {E0}, {gate_kinetic} eV")
print(f"channel charge: {D0*100:.3f} uC/cm2 = {D0/e/1e4:.2e} charges/cm2")
print(f"dipole step Delta: {Delta:.3f} V")
print(f"dipole sheet charge sigma: {sigma*100:.2f} uC/cm2")
print(f"displacement L of layer: {L/nm:.2f} nm")
print(f"voltage across stack without dipole: {v_none:.4f} V")
for name, start in positions.items():
    print(f"{name}: layer from x = {start*h/nm:.2f} nm, threshold shift "
          f"{shift[name]:.4f} V, T = {T[name]:.3e}")
print(f"same sheets inside SiO2: threshold shift {shift_il:.3f} V")
print(f"1% imbalance, gate side to channel side: threshold change "
      f"{imb_change*1000:.2f} mV")
probe = MIDDLE + n_dip // 2
print(f"barrier above E at x = {(probe+0.5)*h/nm:.3f} nm, channel side: "
      f"{U_c[probe]-E0:.3f} eV")
print(f"barrier above E there, gate side: {U_g[probe]-E0:.3f} eV")
print(f"change of barrier area: {area/nm:.4f} eV nm")
print(f"lowest barrier above E: {min_barrier:.3f} eV")
print(f"mean HfO2 barrier above E: {mean_U:.3f} eV")
print(f"WKB exponent, channel side, gate side: {wkb_c:.3f}, {wkb_g:.3f}")
print(f"ln(T gate/T channel): Schroedinger {log_ratio:.3f}, WKB "
      f"{log_wkb:.3f}, first order {log_first:.3f}")
print(f"T gate/T channel: Schroedinger {np.exp(log_ratio):.2f}, WKB "
      f"{np.exp(log_wkb):.2f}, first order {np.exp(log_first):.2f}")
print(f"lengths x{stretch}: ln ratio Schroedinger {log_long:.3f}, WKB "
      f"{stretch*log_wkb:.3f}")
print(f"reversed dipole: T channel/T gate = {1/ratio_rev:.2f}, WKB "
      f"{np.exp(-log_rev_wkb):.2f}")
print(f"field in SiO2: {D0/eps_il/MVcm:.2f} MV/cm")
print(f"field in HfO2 outside dipole: {D0/eps_hk/MVcm:.2f} MV/cm")
print(f"field magnitude inside dipole: "
      f"{abs(D0+sigma)/eps_hk/MVcm:.2f} MV/cm")
print(f"image lowering at mid-film (eps 4.5): {image:.3f} eV")
for name, value in variants.items():
    print(f"T gate/T channel with {name}: {value:.2f}")
for name, value in thermal.items():
    print(f"kT dlnT/dE at 300 K, {name}: {value:.3f}")
print(f"lateral ripple wavelength: {wavelength/nm:.1f} nm")
for name, start in positions.items():
    print(f"ripple response/mean, {name}: stack "
          f"{ripple(eps, start, k_lat):.3f}, uniform film {uniform[name]:.3f}")
print("every check passed")
```

Running it gives:

```
SiO2, HfO2, dipole thickness: 0.8, 3.0, 0.4 nm
relative permittivity SiO2, HfO2: 3.9, 20.0
band offsets SiO2, HfO2: 3.1, 1.5 eV
masses SiO2, HfO2, Si: 0.5, 0.17, 0.92 m_e
electron energy, metal kinetic energy: 0.15, 7.0 eV
channel charge: 1.602 uC/cm2 = 1.00e+13 charges/cm2
dipole step Delta: -0.300 V
dipole sheet charge sigma: -13.28 uC/cm2
displacement L of layer: 2.50 nm
voltage across stack without dipole: 0.6426 V
channel side: layer from x = 0.80 nm, threshold shift -0.3000 V, T = 1.249e-10
middle: layer from x = 2.05 nm, threshold shift -0.3000 V, T = 2.710e-10
gate side: layer from x = 3.30 nm, threshold shift -0.3000 V, T = 6.113e-10
same sheets inside SiO2: threshold shift -1.538 V
1% imbalance, gate side to channel side: threshold change 18.75 mV
barrier above E at x = 2.255 nm, channel side: 1.147 eV
barrier above E there, gate side: 0.847 eV
change of barrier area: 0.7500 eV nm
lowest barrier above E: 0.753 eV
mean HfO2 barrier above E: 0.998 eV
WKB exponent, channel side, gate side: 23.060, 21.468
ln(T gate/T channel): Schroedinger 1.588, WKB 1.592, first order 1.586
T gate/T channel: Schroedinger 4.89, WKB 4.91, first order 4.88
lengths x4: ln ratio Schroedinger 6.369, WKB 6.369
reversed dipole: T channel/T gate = 6.51, WKB 6.81
field in SiO2: 4.64 MV/cm
field in HfO2 outside dipole: 0.90 MV/cm
field magnitude inside dipole: 6.60 MV/cm
image lowering at mid-film (eps 4.5): 0.058 eV
T gate/T channel with E = 0.05 eV: 4.56
T gate/T channel with E = 0.25 eV: 5.31
T gate/T channel with HfO2 mass 0.10: 3.47
T gate/T channel with HfO2 mass 0.25: 6.78
T gate/T channel with image lowering: 5.13
kT dlnT/dE at 300 K, channel side: 0.285
kT dlnT/dE at 300 K, gate side: 0.305
lateral ripple wavelength: 10.0 nm
ripple response/mean, channel side: stack 1.055, uniform film 1.326
ripple response/mean, middle: stack 0.534, uniform film 0.671
ripple response/mean, gate side: stack 0.359, uniform film 0.451
every check passed
```
